**Conservative two-layer exchange for surface segregation**

The program grows 20 ML of In\(_{0.2}\)Ga\(_{0.8}\)As and a 30 ML GaAs cap, applying one swap number \(\xi\) to the populations \(s_A,s_B\) of the growing layer and \(b_A,b_B\) of the layer below (A = In, B = Ga). It asserts that an integer ledger conserves both species with zero defect and that every buried layer is full. It compares the closed-form swap flow and the growth profile with direct integration of the rate equations, and finds second-order convergence, with a largest error of \(2.6\times10^{-6}\) in In fraction at 64 steps per layer. Further assertions cover the discriminant identity, non-negative populations and non-growing differences on random states, the rounding bound, the equilibrium ratio and the dilute tail. Three counterexamples show that an unpaired update creates indium, that a paired Euler step can give a negative population, and that an early shift conserves species but buries empty sites. The output gives a carried fraction \(R=0.739\) per layer and a decay length of 0.934 nm. It also shows that step-flow growth could raise the surface indium at the end of the well by about 51%, far more than the numerical error. The strain estimate gives a rise of about 64%, but only if the growing layer is unstrained and the whole strain energy, taken at the nominal In fraction, lowers the barrier for indium moving up. If both layers are strained, strain opposes the enrichment and lowers the surface indium instead.

## Numerical verification

```python
"""
Two-layer exchange integrator for surface segregation during epitaxy.

Result under test: one swap number xi applied to all four populations conserves
both species for any step; the exact swap flow also keeps them non-negative, and
shifting only complete layers keeps every buried layer fully occupied.

Symbols: A = In (segregating), B = Ga (host); sA, sB = populations of the growing
layer, bA, bB = populations of the layer below it, all in monolayers (ML);
theta = sA + sB; k1 = rate of (A up, B down), k2 = rate of the reverse swap;
R = fraction of dilute A carried up per grown layer.
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp

KT_PER_K = k_B / q_e                    # eV/K
TEMP = 723.15                           # K
E_UP, E_DOWN, ATTEMPT = 1.8, 2.0, 1e13  # eV, eV, 1/s (rough)
GROWTH = 1.0                            # ML/s
X_WELL, WELL, CAP = 0.2, 20, 30         # In fraction, ML, ML
LAYERS = WELL + CAP
LATTICE = 0.565                         # nm, rough GaAs lattice constant
D_ML = LATTICE / 2                      # nm per monolayer
UNIT = 2**40                            # ledger counts per ML
N = 64                                  # steps per layer


def arrhenius(barrier, temp=TEMP):
    return ATTEMPT * math.exp(-barrier / (KT_PER_K * temp))


def exchange(sA, sB, bA, bB, k1, k2, tau):
    """Exact net number of A atoms moved up in time tau at fixed theta."""
    g = k1 * bA * sB - k2 * sA * bB
    p = k1 * (bA + sB) + k2 * (sA + bB)
    m, theta, cap = sA + bA, sA + sB, bA + bB
    D = math.sqrt(k1**2 * (m - theta)**2
                  + 2 * k1 * k2 * (m * (sB + bB) + theta * cap)
                  + k2**2 * (cap - m)**2)
    t = math.tanh(D * tau / 2)
    return 2 * g * t / (D + p * t)


def grow(n, k1, k2, ledger=False, shift_after=None):
    """Return layer list [(A, B)], completed surfaces [(sA, bA)], deposited A, B."""
    unit = UNIT if ledger else 1.0
    conv = round if ledger else (lambda v: v)
    half = UNIT // (2 * n) if ledger else 1.0 / (2 * n)
    shift_after = shift_after or n
    zero = 0 if ledger else 0.0
    sA, sB, bA, bB = zero, zero, zero, unit
    inA, inB, count = zero, zero, 0
    buried, surfaces = [], []
    for j in range(LAYERS * n):
        dA = conv((X_WELL if j < WELL * n else 0.0) * half)
        dB = half - dA
        sA += dA
        sB += dB
        xi = conv(unit * exchange(sA / unit, sB / unit, bA / unit, bB / unit,
                                  k1, k2, 1 / (GROWTH * n)))
        sA, sB, bA, bB = sA + xi + dA, sB - xi + dB, bA - xi, bB + xi
        if ledger:
            assert min(sA, sB, bA, bB) >= 0
        inA += 2 * dA
        inB += 2 * dB
        count += 1
        if count == shift_after:
            buried.append((bA, bB))
            surfaces.append((sA / unit, bA / unit))
            bA, bB, sA, sB, count = sA, sB, zero, zero, 0
    buried.append((bA, bB))
    if count:
        buried.append((sA, sB))
    return buried, surfaces, inA, inB


def rate_equations(t, y, k1, k2, x, flux):
    sA, sB, bA, bB = y
    up, down = k1 * bA * sB, k2 * sA * bB
    return [flux * x + up - down, flux * (1 - x) - up + down, down - up, up - down]


def reference_profile(k1, k2):
    out, below = [], [0.0, 1.0]
    for layer in range(LAYERS):
        x = X_WELL if layer < WELL else 0.0
        sol = solve_ivp(rate_equations, (0, 1 / GROWTH), [0.0, 0.0] + below,
                        method="DOP853", rtol=1e-11, atol=1e-14,
                        args=(k1, k2, x, GROWTH))
        y = sol.y[:, -1]
        out.append(y[2])
        below = [y[0], y[1]]
    return np.array(out + [below[0]])


def carried_fraction(k1, k2):
    c1, c2 = k1 / GROWTH, k2 / GROWTH
    return quad(lambda h: c1 * h * math.exp(-c1 * (1 - h * h) / 2 - c2 * (1 - h)),
                0, 1, epsabs=1e-13)[0]


k1, k2 = arrhenius(E_UP), arrhenius(E_DOWN)

# Discriminant of the swap equation equals a sum of non-negative terms.
a1, a2, SA, SB, BA, BB = sp.symbols("a1 a2 SA SB BA BB", positive=True)
disc = ((a1 * (BA + SB) + a2 * (SA + BB))**2
        - 4 * (a1 - a2) * (a1 * BA * SB - a2 * SA * BB))
positive_form = (a1**2 * (BA - SB)**2
                 + 2 * a1 * a2 * ((SA + BA) * (SB + BB) + (SA + SB) * (BA + BB))
                 + a2**2 * (BB - SA)**2)
assert sp.expand(disc - positive_form) == 0

# Exact exchange flow against direct integration, including k1 = k2 and k1 < k2.
rng = np.random.default_rng(4)
flow_error = 0.0
for r1, r2 in [(3.0, 0.1), (1.0, 1.0), (0.2, 2.5), (20.0, 1.0)]:
    for _ in range(3):
        th, u, v = rng.random(3)
        state = [th * u, th * (1 - u), v, 1 - v]
        sol = solve_ivp(rate_equations, (0, 0.7), state, method="DOP853",
                        rtol=1e-11, atol=1e-14, args=(r1, r2, 0.0, 0.0))
        xi = exchange(*state, r1, r2, 0.7)
        flow_error = max(flow_error, abs(sol.y[0, -1] - state[0] - xi))
assert flow_error < 1e-9

# Admissibility for any step, and no growth of the summed A difference.
lowest, expansion = 1.0, -1.0
for _ in range(4000):
    r1, r2, tau = 10 ** rng.uniform(-2, 2, 3)
    th = rng.random()
    ends, start = [], []
    for _ in range(2):
        u, v = rng.random(2)
        s = [th * u, th * (1 - u), v, 1 - v]
        xi = exchange(*s, r1, r2, tau)
        lowest = min(lowest, s[0] + xi, s[1] - xi, s[2] - xi, s[3] + xi)
        start.append((s[0], s[2]))
        ends.append((s[0] + xi, s[2] - xi))
    before = sum(abs(p - q) for p, q in zip(*start))
    after = sum(abs(p - q) for p, q in zip(*ends))
    expansion = max(expansion, after - before)
assert lowest > -1e-13 and expansion < 1e-12

# A paired Euler step conserves atoms but can make a population negative.
euler_state = [0.0, 1.0, 0.3, 0.7]
euler_tau = 2 / k1
euler_xi = euler_tau * (k1 * euler_state[2] * euler_state[1]
                        - k2 * euler_state[0] * euler_state[3])
euler_bA = euler_state[2] - euler_xi
exact_bA = euler_state[2] - exchange(*euler_state, k1, k2, euler_tau)
assert euler_bA < 0 < exact_bA

# Long exchange reaches the equilibrium ratio set by the barrier difference.
s = [0.2, 0.8, 0.2, 0.8]
xi = exchange(*s, k1, k2, 1e4)
eq_ratio = (s[0] + xi) * (s[3] + xi) / ((s[1] - xi) * (s[2] - xi))
boltzmann = math.exp((E_DOWN - E_UP) / (KT_PER_K * TEMP))
assert abs(eq_ratio / boltzmann - 1) < 1e-9

# Full growth: integer ledger, exact totals and full buried layers.
layers, surfaces, inA, inB = grow(N, k1, k2, ledger=True)
defect_A = sum(a for a, b in layers) - inA
defect_B = sum(b for a, b in layers) - inB - UNIT
assert defect_A == 0 and defect_B == 0
assert all(a + b == UNIT for a, b in layers)
profile = np.array([a / UNIT for a, b in layers])

# Floating-point run: conservation to rounding, and the ledger rounding bound.
f_layers, _, f_inA, _ = grow(N, k1, k2)
f_profile = np.array([a for a, b in f_layers])
float_defect = abs(math.fsum(f_profile) - f_inA)
ledger_difference = np.abs(profile - f_profile).sum()
ledger_bound = 2 * LAYERS * N / UNIT
assert float_defect < 1e-11
assert ledger_difference <= ledger_bound + 1e-11

# Accuracy against direct integration of the rate equations.
ref = reference_profile(k1, k2)
steps = [8, 16, 32, 64]
errors = []
for n in steps:
    trial = np.array([a for a, b in grow(n, k1, k2)[0]])
    errors.append(np.max(np.abs(trial - ref)))
ratios = [errors[i] / errors[i + 1] for i in range(3)]
assert all(3.7 < r < 4.3 for r in ratios[1:])

# Dilute tail of the nonlinear growth run against the quadrature formula.
R = carried_fraction(k1, k2)
tail_ratio = profile[48] / profile[47]
assert abs(tail_ratio / R - 1) < 1e-3

# Counterexample: surface and lower layer updated with different swap numbers.
below, unpaired_total, dt = 0.0, 0.0, 1 / (GROWTH * N)
for layer in range(LAYERS):
    top = 0.0
    for i in range(N):
        th = (i + 1) / N
        top += (X_WELL if layer < WELL else 0.0) / N
        top += dt * (k1 * below * (th - top) - k2 * top * (1 - below))
        below -= dt * (k1 * below * (th - top) - k2 * top * (1 - below))
    unpaired_total += below
    below = top
unpaired_total += below
unpaired_defect = unpaired_total - WELL * X_WELL
assert abs(unpaired_defect) > 1e-3

# Counterexample: shifting at 3/4 coverage keeps species but buries empty sites.
early, _, eA, eB = grow(N, k1, k2, ledger=True, shift_after=3 * N // 4)
early_defect = abs(sum(a for a, b in early) - eA) + abs(
    sum(b for a, b in early) - eB - UNIT)
early_fill = (early[5][0] + early[5][1]) / UNIT
early_normalised = sum(a / (a + b) for a, b in early)
assert early_defect == 0 and early_fill < 1
assert early_normalised > 1.2 * eA / UNIT

# Neglected effect: step flow, each site covered at once, then one layer time.
low, step_surface = (0.0, 1.0), []
for layer in range(LAYERS):
    x = X_WELL if layer < WELL else 0.0
    xi = exchange(x, 1 - x, *low, k1, k2, 1 / GROWTH)
    low = (x + xi, 1 - x - xi)
    step_surface.append(low[0])
R_step = k1 / (k1 + k2) * (1 - math.exp(-(k1 + k2) / GROWTH))
tiny = 1e-7
assert abs(exchange(0, 1, tiny, 1 - tiny, k1, k2, 1 / GROWTH) / tiny
           / R_step - 1) < 1e-5

# Neglected effect: elastic energy per added In atom in a coherent film.
# Assumes an unstrained growing layer and takes all the energy off the upward barrier.
C11, C12, MISFIT = 119e9, 53e9, 0.072   # Pa, Pa, InAs on GaAs (rough)
modulus = C11 + C12 - 2 * C12**2 / C11
site_volume = (LATTICE * 1e-9)**3 / 4
strain_eV = 2 * modulus * MISFIT**2 * X_WELL * site_volume / q_e
k1_strain = arrhenius(E_UP - strain_eV)
strain_surface = grow(N, k1_strain, k2)[1][WELL - 1][0]

# Neglected effects: temperature error, desorption, deeper exchange.
k1_hot, k2_hot = arrhenius(E_UP, TEMP + 10), arrhenius(E_DOWN, TEMP + 10)
hot_surface = grow(N, k1_hot, k2_hot)[1][WELL - 1][0]
E_DES, E_BULK = 2.5, 3.0                # eV (rough)
desorbed = arrhenius(E_DES) * sum(a + b for a, b in surfaces) / GROWTH
bulk_jumps = arrhenius(E_BULK) * LAYERS / GROWTH

print(f"temperature {TEMP:.2f} K, kT {KT_PER_K * TEMP:.5f} eV")
print(f"barriers up {E_UP} eV, down {E_DOWN} eV; attempt {ATTEMPT:.0e} 1/s")
print(f"growth rate {GROWTH} ML/s; monolayer {D_ML:.4f} nm")
print(f"well {WELL} ML = {WELL * D_ML:.2f} nm at GaAs spacing, In fraction {X_WELL}; cap {CAP} ML")
print(f"k1 {k1:.4f} 1/s, k2 {k2:.4f} 1/s")
print(f"equilibrium ratio: flow {eq_ratio:.4f}, Boltzmann {boltzmann:.4f}")
print(f"steps per layer {N}; ledger unit {1 / UNIT:.3e} ML")
print(f"In deposited {inA / UNIT:.9f} ML")
print(f"ledger defects: In {defect_A} counts, Ga {defect_B} counts")
print(f"floating-point In defect {float_defect:.1e} ML")
print(f"ledger-float summed difference {ledger_difference:.2e} ML")
print(f"ledger rounding bound {ledger_bound:.2e} ML")
print(f"exchange flow error vs direct integration {flow_error:.1e} ML")
print(f"random states: lowest population {lowest:.1e} ML")
print(f"random states: largest growth of difference {expansion:.1e} ML")
for layer in (0, 1, 2, 3, 5, 10, 20, 21, 22, 25, 30, 40):
    print(f"In fraction in layer {layer}: {profile[layer]:.5f}")
for layer in (1, 5, 20, 25, 30):
    print(f"surface In when layer {layer} completes: {surfaces[layer-1][0]:.5f} ML")
print(f"In displaced into cap {profile[WELL + 1:].sum():.4f} ML")
print(f"carried fraction R: quadrature {R:.5f}, growth tail {tail_ratio:.5f}")
print(f"tail decay length {-D_ML / math.log(R):.4f} nm")
for n, err in zip(steps, errors):
    print(f"max profile error, {n} steps per layer: {err:.3e}")
print("error ratios on halving step: " + ", ".join(f"{r:.3f}" for r in ratios))
print(f"Euler test, k1*tau = {k1 * euler_tau:.1f}: bA {euler_state[2]} ML before")
print(f"  after: Euler {euler_bA:.4f} ML, exact flow {exact_bA:.4f} ML")
print(f"unpaired update: In defect {unpaired_defect:+.5f} ML")
print(f"early shift: species defect {early_defect} counts, fill {early_fill:.2f} ML")
print(f"early shift, renormalised: In total {early_normalised:.4f} ML")
print(f"step flow: R {R_step:.4f}, surface In at well end {step_surface[WELL-1]:.4f} ML")
print(f"strain: {strain_eV:.4f} eV per In, surface In {strain_surface:.4f} ML")
print(f"10 K hotter: R {carried_fraction(k1_hot, k2_hot):.4f}, "
      f"surface In {hot_surface:.4f} ML")
print(f"desorption barrier {E_DES} eV: In lost below {desorbed:.1e} ML")
print(f"bulk barrier {E_BULK} eV: jumps per site during growth {bulk_jumps:.1e}")
print("PASS")
```

Output:

```
temperature 723.15 K, kT 0.06232 eV
barriers up 1.8 eV, down 2.0 eV; attempt 1e+13 1/s
growth rate 1.0 ML/s; monolayer 0.2825 nm
well 20 ML = 5.65 nm at GaAs spacing, In fraction 0.2; cap 30 ML
k1 2.8539 1/s, k2 0.1152 1/s
equilibrium ratio: flow 24.7651, Boltzmann 24.7651
steps per layer 64; ledger unit 9.095e-13 ML
In deposited 3.999999999 ML
ledger defects: In 0 counts, Ga 0 counts
floating-point In defect 1.1e-13 ML
ledger-float summed difference 9.48e-10 ML
ledger rounding bound 5.82e-09 ML
exchange flow error vs direct integration 6.0e-14 ML
random states: lowest population 3.3e-07 ML
random states: largest growth of difference 2.2e-16 ML
In fraction in layer 0: 0.00662
In fraction in layer 1: 0.08024
In fraction in layer 2: 0.13440
In fraction in layer 3: 0.16675
In fraction in layer 5: 0.19232
In fraction in layer 10: 0.19983
In fraction in layer 20: 0.15738
In fraction in layer 21: 0.09180
In fraction in layer 22: 0.05844
In fraction in layer 25: 0.01899
In fraction in layer 30: 0.00379
In fraction in layer 40: 0.00018
surface In when layer 1 completes: 0.19338 ML
surface In when layer 5 completes: 0.42815 ML
surface In when layer 20 completes: 0.44263 ML
surface In when layer 25 completes: 0.06895 ML
surface In when layer 30 completes: 0.01435 ML
In displaced into cap 0.2853 ML
carried fraction R: quadrature 0.73908, growth tail 0.73905
tail decay length 0.9344 nm
max profile error, 8 steps per layer: 1.666e-04
max profile error, 16 steps per layer: 4.167e-05
max profile error, 32 steps per layer: 1.042e-05
max profile error, 64 steps per layer: 2.604e-06
error ratios on halving step: 3.999, 4.000, 4.000
Euler test, k1*tau = 2.0: bA 0.3 ML before
  after: Euler -0.3000 ML, exact flow 0.0623 ML
unpaired update: In defect +0.07886 ML
early shift: species defect 0 counts, fill 0.75 ML
early shift, renormalised: In total 5.3318 ML
step flow: R 0.9118, surface In at well end 0.6678 ML
strain: 0.0728 eV per In, surface In 0.7249 ML
10 K hotter: R 0.8479, surface In 0.5298 ML
desorption barrier 2.5 eV: In lost below 5.0e-04 ML
bulk barrier 3.0 eV: jumps per site during growth 6.2e-07
PASS
```
